# A transient voltage drop does not prove stabilised negative capacitance

**The argument under review**

The manuscript applies a voltage step $V_s$ to a resistor $R$ in series with a ferroelectric capacitor, initially poled negative. The capacitor voltage $V$ rises, falls for a while, and rises again towards $V_s$. Since $V<V_s$ throughout, charge flows in even while $V$ falls, so $dQ/dV<0$. The authors conclude that the ferroelectric has entered a region of negative energy curvature, and that the resistor has stabilised it there.

The observation is sound. The conclusion contains two separate inferences: from a negative $dQ/dV$ to negative curvature, and from negative curvature to a stabilised state. I examine them in turn.

**1. What the falling voltage measures**

I take metal electrodes, a uniform voltage across the film, and no leakage or inductance. Let $f$ be the switched fraction, $\Delta Q$ the charge released by complete switching, and $C_0>0$ the capacitance with the domains frozen. With $Q=Q_1$ at $V=0$, $f=0$,

$$Q=Q_1+\Delta Q\,f+C_0V,\qquad \frac{dQ}{dt}=i_R=\frac{V_s-V}{R}.$$

Differentiating the first relation and inserting the second gives

$$C_0\frac{dV}{dt}=i_R-i_{sw},\qquad i_{sw}=\Delta Q\frac{df}{dt}. \tag{1}$$

The voltage falls when switching demands more current than the resistor supplies; $C_0$ then discharges to cover the difference. Dividing $dQ/dt=i_R$ by $dV/dt=(i_R-i_{sw})/C_0$ gives the slope that the authors measure:

$$\frac{dQ}{dV}=\frac{C_0}{1-i_{sw}/i_R}. \tag{2}$$

It is negative whenever $i_{sw}>i_R$, although $C_0$ is positive. It is $C_0$ multiplied by a ratio of currents, $i_R/(i_R-i_{sw})$, not a derivative along a curve of equilibrium states.

The energy belonging to this charge relation is

$$U(Q,f)=\frac{(Q-Q_1-\Delta Q\,f)^2}{2C_0}=\tfrac12C_0V^2 .$$

The square of a linear function is convex in $Q$ and $f$ jointly. Minimising over $0\le f\le1$ gives zero for $Q_1\le Q\le Q_1+\Delta Q$ and a rising parabola on either side. This energy has a flat floor and no negative curvature. The two domain states are degenerate, which means that there is no built-in bias.

The power delivered to the capacitor is

$$V\frac{dQ}{dt}=C_0V\frac{dV}{dt}+Vi_{sw}=\frac{dU}{dt}+Vi_{sw}.$$

The last term is not stored, so at constant temperature it must be dissipated, and the second law requires $Vi_{sw}\ge0$. Apart from this, the switching kinetics are free.

**2. Which kinetics produce a drop**

Suppose $df/dt=g(V)\varphi(f)$, with both factors positive during switching. Equation (1) becomes $C_0\dot V=(V_s-V)/R-\Delta Q\,g\varphi$. One more time derivative gives

$$C_0\ddot V=-\frac{\dot V}{R}-\Delta Q\left(g'\dot V\varphi+g\varphi'\dot f\right).$$

At a stationary point $\dot V=0$, and with $\dot f=g\varphi$ this leaves

$$C_0\ddot V=-\Delta Q\,g^2\varphi\,\varphi'. \tag{3}$$

A maximum with $\ddot V<0$ therefore needs $\varphi'>0$: at fixed voltage, switching must accelerate as it proceeds. A minimum with $\ddot V>0$ needs $\varphi'<0$.

Nucleation followed by growth has this property. In the Avrami description $f=1-e^{-x}$ with $x=h^n$, and I let $h$ advance by the Merz law, $dh/dt=e^{-V_a/V}/\tau_0$. Then

$$\frac{df}{dt}=e^{-x}\,nh^{n-1}\frac{dh}{dt},\qquad \varphi=n\,x^{1-1/n}e^{-x}.$$

From $d\ln\varphi/dx=(1-1/n)/x-1=0$, the rate factor peaks at $x=1-1/n$, that is, at

$$f^*=1-e^{-(1-1/n)}.$$

The voltage peak must lie below $f^*$ and the valley above it. For $n=1$, $\varphi=1-f$ and $\varphi'=-1$. The voltage starts upwards, and its first stationary point would need $\ddot V\le0$, whereas (3) gives $\ddot V>0$. There is then no drop. A field-dependent rate alone does not suffice in this class of models; the delayed acceleration is needed.

For an example with round parameters, take an area of 1000 μm², a thickness of 10 nm, a background permittivity of 30 and a polarisation of 20 μC/cm². Then

$$C_0=\frac{\varepsilon_0\times30\times10^{-9}\,\mathrm{m^2}}{10^{-8}\,\mathrm{m}}=26.56\ \mathrm{pF},$$

and the polarisation charge is $Q_s=200$ pC, so that $Q_1=-Q_s$ and $\Delta Q=2Q_s$. With $V_s=3$ V, $R=10$ kΩ, $\tau_0=1$ ns, $V_a=10$ V and $n=2$, the voltage peaks at 1.578 V after 0.226 μs and falls to 1.313 V at 1.144 μs. The switched fraction is 0.010 at the peak and 0.404 at the valley, on either side of $f^*=0.393$. The valley lies close to $f^*$ for a simple reason: if $C_0\dot V$ is small, (1) reduces to $(V_s-V)/R\approx\Delta Q\,g\varphi$, and with $g$ increasing in $V$ the voltage is lowest where $\varphi$ is greatest.

Halfway down, $V=1.445$ V. The supply current is $(3-1.445)\,\mathrm V/10\,\mathrm{k\Omega}=155.5$ μA, and the switching current is 181.5 μA. Equation (2) gives

$$\frac{dQ}{dV}=\frac{26.56\ \mathrm{pF}}{1-181.5/155.5}\approx-159\ \mathrm{pF}.$$

Integrating the resistor current and differentiating the trace, as the authors do, returns the same value. An analysis that reports −159 pF for a model with convex energy cannot by itself establish negative curvature.

**3. Could the detailed shape decide the matter?**

The authors may reply that their trace is fitted by a Landau-Khalatnikov model. I therefore take such a model at face value, with a single polarisation charge $q$ for the whole film:

$$Q=C_0V+q,\qquad \rho\frac{dq}{dt}=V-v(q),\qquad v(q)=\frac{3\sqrt3}{2}V_c\left(u^3-u\right),\quad u=\frac q{Q_s}.$$

Here $v$ is the slope of a double-well energy. Its turning points, where $3u^2=1$, have the values $v=\pm V_c$ at $u=\mp1/\sqrt3$. Between them the curvature is negative. The start is $q=-Q_s$, $V=0$, and I take $V_s>V_c$.

On this trace $q$ never turns back. Initially $V=v$ while $\dot V=V_s/(RC_0)>0$, so $V-v$ becomes positive. If it returned to zero with $V<V_s$, then $\dot q=0$ and

$$\frac{d}{dt}(V-v)=\dot V=\frac{V_s-V}{RC_0}>0,$$

which forbids a crossing to negative values. Nor can $V$ cross $V_s$ from below, since there $C_0\dot V=-\dot q\le0$. Thus $q$ increases towards the value $q_e$ at which $v(q_e)=V_s$.

Now suppose that $V>0$ at all times after the step. Define

$$f=\frac{q+Q_s}{\Delta Q},\qquad \Delta Q=q_e+Q_s,\qquad \kappa(f)=\frac1V\frac{df}{dt}\ \text{ along the trace}.$$

Because $f$ increases steadily, each $f$ occurs at one time, so $\kappa$ is a genuine function of $f$. It is positive for $f<1$. At the start $q+Q_s$ grows as $t^2$ and $V$ as $t$, so $V-v\approx V$ and $\kappa(0)=1/(\rho\Delta Q)$, which is finite.

Consider a ferroelectric with the convex energy of section 1 and the switching law $df/dt=\kappa(f)V$. Its dissipation $\Delta Q\,\kappa V^2$ is non-negative, so the law is admissible. The Landau-Khalatnikov trace satisfies its equations by construction. To see that the model has no other solution from the same start, use $f$ as the variable and divide (1) by $df/dt$:

$$\frac{d}{df}\left(\frac{V^2}{2}\right)=\frac{V_s-V}{RC_0\,\kappa(f)}-\frac{\Delta Q\,V}{C_0}.$$

The right side decreases with $V$. The difference between two solutions in $V^2/2$ therefore cannot grow, and starting from zero it stays zero. The relation $dt=df/(\kappa V)$ then fixes the timing. The convex model reproduces the trace exactly.

With $\rho=10$ kΩ and $V_c=1$ V, the double-well trace at $R=10$ kΩ peaks at 1.990 V and has its valley at 1.034 V. A numerical replica, with $\kappa(f)$ tabulated from the computed $q$ and $V$, follows it to within 0.003 mV. Its switchable charge is 472 pC rather than $2Q_s=400$ pC, because it counts the double well's dielectric response beyond $Q_s$ as switching. It is a model of this forward trace, not a microscopic account of both polarities.

Traces at several resistances constrain the kinetics further. The same $\kappa(f)$, used unchanged at 20 kΩ, misses the double-well trace there by up to 262 mV. This rejects that particular law but not convex energies as such. For $V>0$ one may instead postulate

$$\frac{df}{dt}=\frac{V-v(q)}{\rho\,\Delta Q}\ \text{ if }V>v(q),\qquad \frac{df}{dt}=0\ \text{ otherwise},$$

with $q=-Q_s+\Delta Q\,f$ and $\Delta Q$ set by the largest step used. This is the Landau-Khalatnikov equation with $v$ read as a kinetic threshold instead of an energy slope. It satisfies $Vi_{sw}\ge0$ and matches every forward double-well trace that keeps $V>0$, for all $R$ and for steps up to the chosen largest one. The law is contrived where $v<0$, since switching then runs at a finite rate as $V\to0^+$. That may be a reason to find it implausible, but forward traces with $V>0$ do not exclude it.

**4. Where the two descriptions part**

The condition $V>0$ matters. If $V$ were negative in the convex model, $Vi_{sw}\ge0$ would require $i_{sw}\le0$, and (1) would give $C_0\dot V\ge(V_s-V)/R>0$. The voltage rises wherever it is negative, so starting from zero it never becomes negative.

The uniformly polarised double well can do otherwise. At an extremum of $V$ the two currents are equal:

$$\frac{V_s-V}{R}=\frac{V-v}{\rho}\quad\Rightarrow\quad V=\frac{\rho V_s+Rv}{R+\rho}.$$

Since $v\ge-V_c$ for $q\ge-Q_s$, every valley obeys

$$V_{\min}\ge\frac{\rho V_s-RV_c}{R+\rho}.$$

The replica is thus guaranteed to exist for $R<\rho V_s/V_c=30$ kΩ. At 10 kΩ the bound is 1.000 V and the actual valley is 1.034 V. At 100 kΩ the bound is $(30-100)/110=-0.64$ V, and the double-well voltage does fall to −0.628 V. The Avrami model at the same resistance stays positive, with its valley at 1.024 V. The value −0.628 V belongs to a double-well film that switches as one. If its regions have slightly different coercive voltages, they can separate on the negative branch, and the dip below zero can become shallower or disappear.

While $V<0$ and $q$ increases, the film hands work back to the circuit, here $-\int V\,dq=64.9$ pJ. The double-well energy falls by more than this over the same interval, and the remainder is dissipated in $\rho$. The barrier that was climbed first holds

$$\int_{-Q_s}^{0}v\,dq=\frac{3\sqrt3}{2}V_cQ_s\int_{-1}^{0}(u^3-u)\,du=\frac{3\sqrt3}{8}V_cQ_s=129.9\ \mathrm{pJ}.$$

A negative voltage under a positive step would therefore exclude the degenerate convex model. It would still not establish negative curvature unless a built-in bias $V_b$ were ruled out. Adding $-\Delta Q\,V_b f$ to $U$ leaves it convex, because the term is linear, but changes the dissipation to $(V+V_b)i_{sw}$. Switching may then proceed at voltages down to $-V_b$. In that case the initial state is held by slow kinetics and is not the state of lowest energy.

**5. Does the resistor stabilise anything?**

Grant the authors their double well. At a steady state no current flows through $R$, so the capacitor sits at the source voltage. Let $a=v'(q)<0$ be the slope at such a state on the negative branch. Small deviations obey

$$\dot{\delta q}=\frac{\delta V-a\,\delta q}{\rho},\qquad \dot{\delta V}=-\frac{\delta V}{RC_0}-\frac{\delta V-a\,\delta q}{\rho C_0}.$$

The determinant of this linear system is

$$\frac a\rho\left(\frac1{RC_0}+\frac1{\rho C_0}\right)-\frac{a}{\rho^2C_0}=\frac{a}{\rho RC_0}<0.$$

The determinant is the product of the two rates. They are therefore real with opposite signs, and one deviation grows for every finite $R$. At the barrier top the growth rate is 0.705 μs⁻¹ for 10 kΩ and 0.163 μs⁻¹ for 100 kΩ; integration of the nonlinear circuit from a small displacement confirms both.

A large resistor slows the escape. The rates solve $\lambda^2+b\lambda+a/(\rho RC_0)=0$, with $b=(a+1/C_0)/\rho+1/(RC_0)$. For large $R$ and $a+1/C_0>0$, the growing root is small. Dropping $\lambda^2$ and the last term of $b$ gives

$$\lambda\approx-\frac{a}{RC_0(a+1/C_0)}=-\frac{1}{R\,C_F},\qquad C_F=C_0+\frac1a .$$

This is the rate of an $RC$ circuit with a negative capacitance, so the deviation grows instead of decaying. At the barrier top $a=-3\sqrt3V_c/(2Q_s)$ and $C_F=-50.4$ pF, so at 100 kΩ the estimate is 0.198 μs⁻¹, about 20% above the full result. In this limit the resistor resembles a current source, and a uniformly polarised ferroelectric creeps along its negative branch. It is passing through, not resting there.

Uniformity is itself an assumption. Let two equal halves of the film share the voltage $V$ but polarise separately, each by the same law. Their small difference $d$ then obeys $\rho\dot d=-a\,d$, because $V$ cancels. At the barrier top it grows at $-a/\rho=1.30$ μs⁻¹ whatever the resistor, which at 100 kΩ is much faster than the escape. Unless something such as domain-wall energy opposes it, the film splits into domains.

**6. A measurement that would bear on the claim**

Replace the transient by a static measurement with a series dielectric of known capacitance $C_d$. Let $U_F(Q)$ be the ferroelectric energy after internal relaxation at fixed charge. Equilibrium minimises $U_F+Q^2/(2C_d)-QV_s$, so

$$V_s=U_F'(Q)+\frac{Q}{C_d},\qquad \frac1{C_{\rm total}}=\frac{dV_s}{dQ}=U_F''+\frac1{C_d}.$$

Stability requires this sum to be positive. If $U_F''\ge0$, then $C_{\rm total}\le C_d$. A stable total above $C_d$ requires $U_F''<0$. The size of the enhancement depends on the operating point. With $C_d=40$ pF and a small source voltage, which keeps the charge near the barrier top at $Q=0$, a double well held at uniform polarisation gives

$$C_{\rm total}=\left(\frac1{40}-\frac1{50.42}\right)^{-1}\mathrm{pF}\approx194\ \mathrm{pF},$$

and the simulated circuit, which has a single polarisation variable, relaxes to 193.3 pF. If regions of the film can polarise separately at no cost, they split into domains near $u=\pm1$. There $1/v'=Q_s/(3\sqrt3V_c)=38.5$ pF and the ferroelectric capacitance is $26.6+38.5=65.1$ pF, so while the domain walls stay fixed the total is only 24.8 pF. If the walls can also move, they do so until the ferroelectric voltage vanishes, and the total is $C_d=40$ pF. Neither value exceeds $C_d$, so within the uniform-voltage model the enhancement needs domain formation to be suppressed. With the convex energy and freely moving domains the total likewise relaxes to 40.00 pF, since the flat floor contributes no voltage.

The inequality concerns equilibrium states, so the measurement must be slow and free of hysteresis, and $C_d$ must be determined independently in the same stack. It must still be fast compared with leakage through the dielectric. Otherwise the total approaches the capacitance of the ferroelectric alone, which can exceed $C_d$ while being positive. The uniform-voltage assumption also excludes stray-field energy between domains, which a dielectric layer can introduce; such fields can raise the total above $C_d$ by themselves. Part of their energy lies in the dielectric, so an enhancement would then not establish negative curvature of the ferroelectric layer alone.

I ask the authors to report their slope as an apparent transient capacitance, and to withdraw the word "stabilised" unless they can add a measurement of this kind.

## Table of computed values

```
Area: 1000 um^2
Thickness: 10 nm
Background relative permittivity: 30
Polarisation: 20 uC/cm^2
Source step: 3.0 V
Series resistance: 10 kohm
Frozen-domain capacitance C0: 26.56 pF
Polarisation charge Qs: 200 pC
Merz time tau0: 1 ns
Merz activation voltage Va: 10 V
LK internal resistance rho: 10 kohm
LK coercive voltage Vc: 1.0 V
Domains n=2: peak time: 0.226 us
Domains n=2: peak voltage: 1.578 V
Domains n=2: valley time: 1.144 us
Domains n=2: valley voltage: 1.313 V
Domains n=2: voltage drop: 0.265 V
Switched fraction at peak: 0.0101
Fraction f* of fastest switching: 0.3935
Switched fraction at valley: 0.4039
Mid-drop time: 0.330 us
Mid-drop voltage: 1.445 V
Mid-drop supply current: 155.5 uA
Mid-drop switching current: 181.5 uA
Apparent dQ/dV from trace: -158.97 pF
Apparent dQ/dV from formula: -158.98 pF
LK: peak time: 1.078 us
LK: peak voltage: 1.990 V
LK: valley time: 2.606 us
LK: valley voltage: 1.034 V
LK: lower bound on valley: 1.000 V
LK: R that guarantees V>0, below: 30 kohm
Replica: switchable charge: 472.0 pC
Replica: largest error, 10 kohm: 0.0027 mV
Replica: largest error, 20 kohm: 262.1 mV
LK at 20 kohm: valley voltage: 0.373 V
LK at 100 kohm: lowest voltage: -0.628 V
Domains at 100 kohm: peak voltage: 1.219 V
Domains at 100 kohm: valley voltage: 1.024 V
LK at 100 kohm: energy returned: 64.9 pJ
LK barrier energy: 129.9 pJ
Growth rate 10 kohm, simulated: 0.7051 1/us
Growth rate 10 kohm, linear root: 0.7051 1/us
Growth rate 100 kohm, simulated: 0.1628 1/us
Growth rate 100 kohm, linear root: 0.1628 1/us
Series dielectric Cd: 40.0 pF
LK static capacitance at barrier top: -50.42 pF
Series total, LK relaxed: 193.3 pF
Series total, LK formula: 193.6 pF
Series total, convex domains: 40.00 pF
```
